# Which temperature windows determine donor density, acceptor density and binding energy

A lightly doped n-type crystal is cooled while its electron density \(n(T)\) is measured. At room temperature \(n\) lies on a plateau. At low temperature the electrons return to the donors and \(n\) falls by orders of magnitude. One wants three numbers from this curve: the donor density \(N_D\), the density \(N_A\) of compensating acceptors and the donor binding energy \(E_d\). A fit to part of the curve may look excellent and still leave some of them almost free. The question is which part of the curve fixes which combination.

## The balance equation

Assume one donor level at energy \(E_d>0\) below the band edge \(E_c\), with spin degeneracy 2 when neutral. Assume \(N_A<N_D\), every acceptor filled, negligible holes, and an electron gas dilute enough for Boltzmann statistics:

\[
n=N_c e^{(\mu-E_c)/kT},\qquad N_c=2\left(\frac{2\pi m^*kT}{h^2}\right)^{3/2}.
\]

Here \(\mu\) is the Fermi level and \(m^*\) the effective mass, taken as known. The ratio of neutral to ionized donors is

\[
\frac{N_D^0}{N_D^+}=2e^{(\mu-E_c+E_d)/kT}=\frac{n}{\varphi},\qquad 
\varphi=\frac{N_c}{2}e^{-E_d/kT}.
\]

Charge neutrality gives \(N_D^+=n+N_A\). The neutral donors are the rest, \(m=N_D-N_A-n\). Hence

\[
\frac{n(n+N_A)}{m}=\varphi. \tag{1}
\]

With \(\Delta=N_D-N_A\), this is \(n^2+(N_A+\varphi)n-\varphi\Delta=0\). The positive root of the quadratic is a difference of two nearly equal numbers when \(n\ll N_A+\varphi\), which happens both in compensated freeze-out and far out on the plateau. Multiplying and dividing by the corresponding sum removes that cancellation:

\[
n=\frac{2\varphi\Delta}{N_A+\varphi+\sqrt{(N_A+\varphi)^2+4\varphi\Delta}}. \tag{2}
\]

## Three readings, by hand

Take \(N_D=5\times10^{14}\), \(N_A=1\times10^{14}\) cm\(^{-3}\) and \(E_d=7\) meV, with readings at 8, 11 and 120 K. Each reading has an independent relative error \(\sigma=0.02\). Write small relative changes of the parameters as

\[
a=\delta\ln N_D,\qquad b=\delta\ln N_A,\qquad c=\delta\ln E_d .
\]

On the plateau almost all donors not used up by acceptors are ionized, so \(n\approx\Delta\) and

\[
\delta\ln n=\frac{N_Da-N_Ab}{\Delta}=1.25a-0.25b .
\]

In deep freeze-out \(n\ll N_A\) and \(n\ll\Delta\), so (1) becomes \(n\approx\varphi\Delta/N_A\). The factor \(1/N_A\) contributes another \(-b\), and \(\varphi\) contributes \(-(E_d/kT)c\):

\[
\delta\ln n=1.25(a-b)-\frac{E_d}{kT}c .
\]

With \(k=0.08617\) meV/K, \(E_d/kT\) is 10.15 at 8 K and 7.38 at 11 K. If the three readings shift by \(y_1,y_2,y_3\), the parameters must shift so that

\[
1.25(a-b)-10.15c=y_1,\quad 1.25(a-b)-7.38c=y_2,\quad 1.25a-0.25b=y_3 .
\]

Subtracting the first two gives \(c=-(y_1-y_2)/2.77\). Eliminating \(c\) instead gives

\[
u\equiv a-b=\frac{-7.38y_1+10.15y_2}{1.25\times2.77}.
\]

Since \(1.25a-0.25b=a+0.25u\), the last equation yields \(a=y_3-0.25u\) and \(b=a-u=y_3-1.25u\). Independent errors add in squares:

\[
\begin{aligned}
\sigma_c&=0.02\sqrt2/2.77=0.010,\\
\sigma_u&=0.02\sqrt{7.38^2+10.15^2}/3.46=0.073,\\
\sigma_a&=\sqrt{0.02^2+(0.25\times0.073)^2}=0.027,\\
\sigma_b&=\sqrt{0.02^2+(1.25\times0.073)^2}=0.093 .
\end{aligned}
\]

In this approximation three readings give \(E_d\) to 1%, \(N_D\) to 3% and \(N_A\) to 9%. At 11 K the freeze-out limit is not fully reached; the exact sensitivities derived below give 1.2%, 3.1% and 11%. The combination \(u\) is uncertain because it is an extrapolation of the cold data to \(1/T=0\). The error of \(N_A\) is largest because \(u\) enters \(b\) with the factor 1.25, but \(a\) only with 0.25.

Now remove the warm reading. The change \(a=b\), \(c=0\) leaves both cold readings unaltered: both densities may be multiplied by one factor. Remove the cold readings instead. Then any change with \(N_Da=N_Ab\) is invisible, and so is any \(c\). In these limits the cold window loses one combination and the warm window loses two.

## Sensitivities at any temperature

To go beyond the limits, take the logarithm of (1) and differentiate:

\[
\frac{dn}{n}+\frac{dn+dN_A}{n+N_A}-\frac{dN_D-dN_A-dn}{m}=d\ln\varphi .
\]

The terms in \(dn\) add up to \(D\,d\ln n\), where

\[
D=1+\frac{n}{n+N_A}+\frac{n}{m}. \tag{3}
\]

Move the other terms to the right and use \(d\ln\varphi=-(E_d/kT)\,d\ln E_d\) at fixed \(T\). The derivatives of \(\ln n\) with respect to \(\ln N_D,\ln N_A,\ln E_d\) are

\[
J_D=\frac{N_D}{mD},\quad
J_A=-\frac{N_A}{D}\left(\frac1{n+N_A}+\frac1m\right),\quad
J_E=-\frac{E_d}{kT\,D}. \tag{4}
\]

At 20 K, for example, \(n=1.132\times10^{14}\), so \(n+N_A=2.132\times10^{14}\) and \(m=2.868\times10^{14}\) cm\(^{-3}\). Then \(D=1+0.531+0.395=1.926\). This gives \(J_D=5/(2.868\times1.926)=0.905\), \(J_A=-(0.469+0.349)/1.926=-0.425\) and \(J_E=-4.06/1.926=-2.11\).

Two combinations show how the lost directions come back. First,

\[
D(J_D+J_A)=\frac{N_D-N_A}{m}-\frac{N_A}{n+N_A}
=\left(1+\frac nm\right)-\left(1-\frac n{n+N_A}\right)=D-1,
\]

so that

\[
J_D+J_A=1-\frac1D. \tag{5}
\]

This is the response to a common scaling of both densities. It vanishes in deep freeze-out, where \(D\to1\). Second, a change that keeps \(N_D-N_A\) fixed has \(a:b=N_A:N_D\), and the terms in \(1/m\) cancel:

\[
N_AJ_D+N_DJ_A=-\frac{N_AN_D}{(n+N_A)D}. \tag{6}
\]

In exhaustion \(m\to0\) and \(D\approx n/m\to\infty\), so (6) and \(J_E\) vanish together. Both limits are approached gradually. From 8 to 11 K, \(D\) rises from 1.002 to 1.056; at 120 K it is 76.

A third regime exists if compensation is very weak. For \(N_A\ll n\ll N_D\), (1) gives \(n\approx\sqrt{\varphi N_D}\). Then \(D\approx2\), and the sensitivities are \((1/2,\,0,\,-E_d/2kT)\). The slope against \(1/T\) is halved and \(N_A\) drops out.

## From sensitivities to errors

Let a window contain \(M\) readings. Their sensitivities form the rows of an \(M\times3\) matrix \(J\). Its singular value decomposition is

\[
J=\sum_{k=1}^3 s_k\,\mathbf u_k\mathbf v_k^{T},\qquad s_1\ge s_2\ge s_3,
\]

with orthonormal \(\mathbf u_k\) in the space of readings and orthonormal \(\mathbf v_k\) in the space of parameters. Let \(\boldsymbol\epsilon\) be the noise in \(\ln n\). To linear order, least squares minimizes \(|J\,\delta\boldsymbol\theta-\boldsymbol\epsilon|^2\) with \(\delta\boldsymbol\theta=(a,b,c)\). In terms of \(q_k=\mathbf v_k\cdot\delta\boldsymbol\theta\), this is \(\sum_k(s_kq_k-\mathbf u_k\cdot\boldsymbol\epsilon)^2\) plus a constant. The minimum is at

\[
q_k=\frac{\mathbf u_k\cdot\boldsymbol\epsilon}{s_k},\qquad
\text{standard error}(q_k)=\frac{\sigma}{s_k}, \tag{7}
\]

because \(\mathbf u_k\) is a unit vector and the noise is independent with equal variance. The \(q_k\) are uncorrelated, so parameter \(i\) has variance \(\sigma^2\sum_k(\mathbf v_k)_i^2/s_k^2\).

Singular values depend on the parameters' scales. With logarithms, \(\sigma/s_k\) is a relative error as long as it is small. I call a combination poorly determined if \(\sigma/s_k>0.3\), a chosen threshold. A value above about 1 lies outside the linear regime and is not a literal error bar; smaller values can also fail for changes of several standard errors. It says that small changes of the combination are nearly invisible; large changes may still be excluded and must be examined directly.

A bound follows without a decomposition. For any unit vector \(\mathbf v\), \(|J\mathbf v|^2=\sum_ks_k^2(\mathbf v_k\cdot\mathbf v)^2\ge s_3^2\), so the worst error is at least \(\sigma/|J\mathbf v|\). Take 31 readings from 8 to 11 K and \(\mathbf v=(1,1,0)/\sqrt2\). By (5) each element of \(J\mathbf v\) is at most about \(0.053/\sqrt2\), its value at 11 K. Hence \(|J\mathbf v|\le0.21\), and the worst error is at least 0.095. The actual value is 0.88. Most elements are smaller than the one at 11 K, and small adjustments of \(E_d\) and \(N_D/N_A\) absorb much of the signal that remains.

## Comparing windows

Each window below has 31 readings and \(\sigma=0.02\). Temperatures are spaced evenly in \(\ln T\), within each part for the joined window.

| Window (K) | \(\sigma/s_1\) | \(\sigma/s_2\) | \(\sigma/s_3\) |
|---|---|---|---|
| 8–11 | 0.0004 | 0.023 | 0.88 |
| 14–40 | 0.0015 | 0.007 | 0.23 |
| 120–300 | 0.003 | 1.5 | 60 |
| 8–11 and 120–300 | 0.0006 | 0.004 | 0.063 |
| 8–300 | 0.001 | 0.004 | 0.078 |

The freeze-out window has one poor combination. Its direction is \((0.66,0.76,-0.01)\) up to sign, close to equal scaling of both densities. Near the true solution it nevertheless gives \(E_d\) to 1.2%; a distant solution with \(E_d\) about doubled is described under large changes below. The exhaustion window has two poor combinations. Its one good direction is \((0.98,-0.20,0.00)\), proportional to \((N_D,-N_A,0)\), which is the change of \(N_D-N_A\). The hand result also predicts its singular value: 31 nearly equal rows \((1.25,-0.25,0)\) give \(s_1\approx\sqrt{31}\sqrt{1.25^2+0.25^2}=7.1\), as found.

Joining the two outer windows removes every poor combination, although the knee is missing. The errors are 1.3% for \(N_D\), 6% for \(N_A\) and 0.7% for \(E_d\), in the same order as in the three-reading example. At this fixed number of readings the joined window even has a slightly smaller worst error than the continuous one.

Windows with \(T_{\max}=2T_{\min}\) show where a short run is most useful. Among those computed, 8–16 K has the smallest worst error, 0.089. The value is 0.28 for 6–12 K, 0.94 for 20–40 K and 10 for 30–60 K. The best short window therefore begins in freeze-out and reaches temperatures where \(n\) is comparable with \(N_A\), so that (5) is no longer small.

The half-slope regime needs a separate model case. With \(N_A/N_D=10^{-6}\), the other parameters unchanged and readings from 8 to 11 K, the three errors are 0.0008, 0.07 and 1400. The last belongs to \(N_A\).

## The fitting algorithm

1. **Starting values.** If the hottest reading is on the plateau, it gives \(\Delta\). If the coldest are in deep freeze-out, \(\ln n-\tfrac32\ln T\) against \(1/kT\) has slope \(-E_d\), since \(N_c\propto T^{3/2}\). Then \(N_A=\varphi\Delta/n\) at the coldest reading.
2. **Coordinates.** Use \(x=(\ln\Delta,\ln N_A,\ln E_d)\), which keeps \(N_D>N_A\). Since \(N_D=\Delta+N_A\), the columns of the Jacobian become \((\Delta/N_D)J_D\), \(J_A+(N_A/N_D)J_D\) and \(J_E\).
3. **Step.** Let \(\mathbf r\) be the residuals, model minus data in \(\ln n\), divided by \(\sigma\). Decompose the Jacobian from point 2, also divided by \(\sigma\), and take
\[
\delta x=-\sum_k\frac{s_k}{s_k^2+\lambda s_1^2}(\mathbf u_k\cdot\mathbf r)\,\mathbf v_k .
\]
For \(\lambda=0\) this is the linear least-squares step. A positive \(\lambda\) suppresses steps along weak directions. If any component exceeds 1 in size, shorten the whole step by a common factor until the largest equals 1.
4. **Control.** If \(\chi^2=|\mathbf r|^2\) falls, accept the step and divide \(\lambda\) by 10; otherwise reject it and multiply \(\lambda\) by 10. Stop when the step is negligible.
5. **Diagnosis.** Decompose \(J\) in the logarithmic parameters at the solution and report \(\sigma/s_k\) with \(\mathbf v_k\).

For one synthetic curve from 8 to 300 K, the start was \(N_D=5.19\times10^{14}\), \(N_A=1.32\times10^{14}\) cm\(^{-3}\) and \(E_d=6.79\) meV. The fit gave \((5.00\pm0.08)\times10^{14}\), \((1.05\pm0.08)\times10^{14}\) cm\(^{-3}\) and \(6.95\pm0.06\) meV, with \(\chi^2=19.3\) for 28 degrees of freedom. In 600 repeated fits with fresh noise, the scatter along the three singular directions was 1.02, 1.02 and 0.98 times \(\sigma/s_k\). The sampling uncertainty of these ratios is about 3%.

## Large changes of a parameter

Singular values describe small changes. A direct examination of large ones fixes \(N_A\) at a wrong value, refits \(N_D\) and \(E_d\) to the noise-free curve, and records the rise of \(\chi^2\). A rise of 1 corresponds to one standard error.

In the exhaustion window, tripling \(N_A\) or dividing it by three raises \(\chi^2\) by less than 0.001. In the full window the rises are 389 and 132. In the 14–40 K window they are 2.0 and 41, whereas the linear error of 0.23 in \(\ln N_A\) would give about 23 for both; this window limits \(N_A\) from above much less than its singular values suggest. In the freeze-out window they are 1.1 for tripling and 6.8 for division by three. This asymmetry follows from the leading correction to freeze-out. At a fixed ratio \(N_D/N_A\), the correction to \(\ln n\) is proportional to \(n/N_A\). Tripling \(N_A\) removes two thirds of it; division by three adds twice its size. The squared changes differ by a factor 9 in this estimate, against 6 in the refits. Letting \(N_A\to\infty\) removes the whole correction and would raise \(\chi^2\) by only about \(1.14\times(3/2)^2\approx2.6\). Freeze-out data of this quality thus barely limit large densities, while they disfavour a moderately smaller \(N_A\): the rise is 66 at \(N_A/10\) and 277 at \(N_A/100\). For still smaller \(N_A\) it falls again, because the curve can be read as the half-slope regime: \(N_D=7\times10^{16}\), \(N_A=9\times10^{9}\) cm\(^{-3}\) and \(E_d=14.9\) meV raise \(\chi^2\) by only 0.3. The cold data alone do not exclude this solution. It is excluded by a plateau reading, or by knowing that such an \(N_D\) exceeds the Mott density and such an \(E_d\) is twice the hydrogenic value.

## If the band prefactor is unknown

The joined window succeeds because \(N_c\) is known. Let its prefactor be a fourth parameter, with relative change \(p\). Since \(p\) shifts \(\ln\varphi\), its sensitivity is \(1/D\): 1 in freeze-out and 0 in exhaustion. An invisible change must satisfy

\[
1.25(a-b)-\frac{E_d}{kT}c+p=0,\qquad 1.25a-0.25b=0 .
\]

The first must hold at several temperatures, so \(c=0\) and \(a-b=-0.8p\). The second gives \(a=b/5\), hence \(b=p\) and \(a=0.2p\). A wrong prefactor is hidden by an equal relative error of \(N_A\), with \(N_D-N_A\) fixed. The worst error in the joined window is now 1.3, against 0.095 in the full window with the same number of readings. The readings between 11 and 120 K supply the missing information.

## Beside real InP

The numbers are rough values for high-purity n-type InP: \(m^*=0.08\,m_e\), relative permittivity 12.5 and a gap of 1.34 eV. Its single, nearly isotropic conduction valley suits the one-level donor, and the hydrogenic estimate of the binding energy is about 7 meV. In Si, Ge and SiC, several valleys split the donor ground state, so the factor 2 in \(\varphi\) becomes temperature dependent; inequivalent lattice sites in SiC polytypes such as 4H can require more than one level.

Of the neglected effects refitted here, the largest bias comes from assuming that a Hall measurement yields \(n\) itself. It yields \(n/r\), where the Hall factor \(r\) depends on scattering. I let \(r\) pass from 1.93 (ionized impurities) to 1.18 (acoustic phonons) around 60 K, an illustrative crossover, and refitted the full window with \(r=1\). Started from the true parameters, the fit stops at \(N_D=7.0\times10^{14}\), \(N_A=4.2\times10^{14}\) cm\(^{-3}\) and \(E_d=6.1\) meV: \(N_A\) is four times too large. This is only a local minimum. Another one, at \(N_D=2.9\times10^{14}\), \(N_A=1.6\times10^{12}\) cm\(^{-3}\) and \(E_d=10.2\) meV, fits slightly better, and there \(N_A\) is some 60 times too small. A distorted curve should therefore be fitted from several starting points. The rms misfits, 0.12 and 0.11 in \(\ln n\), are more than five times the noise and would reveal the fault.

Smaller misfits can be more deceptive. A Gaussian spread of donor levels by 0.53 meV, the Coulomb energy at the acceptor spacing, raises the fitted \(N_A\) by 21% and lowers \(E_d\) by 4%. A true mass 5% above the assumed one lowers \(N_A\) by 9%, close to the 7% expected from \(b=p\). Both misfits are about 0.008, well below the noise of 0.02. Neglecting the first excited donor shell changes \(N_A\) by 7%, with a misfit of 0.047.

Degeneracy and nonparabolicity change \(\ln n\) by at most about 0.003, and the intrinsic density at 300 K is near \(10^7\) cm\(^{-3}\). The donor density is some 50 times below the estimated Mott density. The Coulomb energy at the donor spacing is still 0.9 meV, so a fitted \(E_d\) should be read as an effective value for that sample. The statistical errors assume the model; for \(N_A\) the neglected effects can exceed them. The numerical output below lists the remaining windows and refits.

## Table of computed values

```
InP, rough: mass 0.08 m_e, permittivity 12.5, gap 1340.0 meV, hole mass 0.6 m_e
N_D 5.00e+14 cm^-3, N_A 1.00e+14 cm^-3, E_d 7.00 meV
noise 0.02 in ln n, points 31, poor if error > 0.3
T (K): n (cm^-3), D, J_D, J_A, J_E
  8: 1.920e+11, 1.002, 1.2476, -1.2452, -10.1297
  11: 4.673e+12, 1.056, 1.1972, -1.1437, -6.9900
  20: 1.132e+14, 1.926, 0.9053, -0.4246, -2.1091
  40: 3.242e+14, 6.041, 1.0918, -0.2574, -0.3362
  120: 3.947e+14, 75.585, 1.2368, -0.2500, -0.0090
  300: 3.991e+14, 435.722, 1.2477, -0.2500, -0.0006
window: s1 s2 s3 | sigma/s1..3 | errors of ln N_D, ln N_A, ln E_d
  freeze-out 8-11 K: 48.8 0.862 0.0228 | 0.00041 0.0232 0.876 | 0.574 0.661 0.012
  knee 14-40 K: 13.1 2.97 0.0854 | 0.00153 0.00673 0.234 | 0.0402 0.229 0.0314
  exhaustion 120-300 K: 7.06 0.0137 0.000332 | 0.00283 1.46 60.3 | 11.5 57.2 15.5
  split 8-11 + 120-300 K: 35.1 4.88 0.317 | 0.00057 0.0041 0.063 | 0.0134 0.0613 0.00685
  full 8-300 K: 19.4 5.45 0.257 | 0.00103 0.00367 0.0777 | 0.016 0.0756 0.00876
weakest direction, freeze-out (ln N_D, ln N_A, ln E_d): [-0.656 -0.755  0.013]
strongest direction, exhaustion: [-0.98   0.197  0.002]
half-slope model, N_A/N_D = 1e-06, 8-11 K: sigma/s 0.000826 0.0675 1.38e+03
T_min to 2 T_min (K): sigma/s3 | errors of ln N_D, ln N_A, ln E_d
  6-12: 0.281 | 0.188 0.209 0.00286
  8-16: 0.0889 | 0.0434 0.0785 0.00574
  10-20: 0.124 | 0.0278 0.121 0.0159
  14-28: 0.372 | 0.0508 0.365 0.0543
  20-40: 0.938 | 0.18 0.915 0.103
  30-60: 10.4 | 2.08 10.1 1
  50-100: 11.7 | 2.31 11.4 1.42
  100-200: 56.2 | 10.8 53.9 11.8
  150-300: 135 | 25.3 126 40.1
start: N_D 5.194e+14, N_A 1.323e+14 cm^-3, E_d 6.786 meV
fit: N_D 4.998e+14, N_A 1.047e+14 cm^-3, E_d 6.954 meV, chi2 19.3 for 28 degrees of freedom
standard errors: N_D 8.0e+12, N_A 7.6e+12 cm^-3, E_d 0.061 meV
scatter of 600 fits / (sigma/s_k): [1.021 1.016 0.979]
rise of chi2 for N_A x3, N_A /3 (others refitted)
  freeze-out 8-11 K: 1.14, 6.8
  knee 14-40 K: 1.98, 41.3
  exhaustion 120-300 K: 0.000916, 0.000153
  split 8-11 + 120-300 K: 369, 236
  full 8-300 K: 389, 132
free N_c prefactor, worst error: split 1.29, full 0.0953 (ln units)
Hall factor: ionized impurity 1.933, acoustic 1.178, crossover at 60 K
neglected effect: fitted N_D, N_A (cm^-3), E_d (meV), rms misfit in ln n
  Hall factor: 7.036e+14, 4.185e+14, 6.097, 0.1197
  excited states: 4.811e+14, 1.066e+14, 6.918, 0.0470
  level broadening: 5.197e+14, 1.213e+14, 6.750, 0.0084
  mass +5%: 4.934e+14, 9.123e+13, 7.013, 0.0076
hydrogenic E_d 6.97 meV, donor radius 8.27 nm, spacing 126 nm
Coulomb energy at N_D spacing 0.91 meV, at N_A spacing 0.53 meV, kT at 8 K 0.69 meV
Mott density 2.8e+16 cm^-3, overlap exp(-2R/a) 5.8e-14
largest change of ln n: degeneracy 2.1e-03, nonparabolicity 2.6e-03
intrinsic density at 300 K 1.4e+07 cm^-3
```
